# Factorization of one-body coupling coefficients into segment values by spin recoupling, part 2

We seek the matrix elements of $E_{pq}=\sum_\sigma a^\dagger_{p\sigma}a_{q\sigma}$ between configuration state functions (CSFs), which are spin eigenfunctions, without expanding them in determinants. Here $a^\dagger_{p\sigma}$ creates an electron of spin $\sigma=\alpha,\beta$ in the real orthonormal orbital $p$. Spin is in units of $\hbar$, with ladder operators $S_\pm$. With one- and two-electron integrals $h_{pq}$ and $(pq|rs)$,

$$H=\sum_{pq}h_{pq}E_{pq}+\tfrac12\sum_{pqrs}(pq|rs)\big(E_{pq}E_{rs}-\delta_{qr}E_{ps}\big),\tag{1}$$

and $[E_{pq},E_{rs}]=\delta_{qr}E_{ps}-\delta_{ps}E_{rq}$.

A spin $j$ and a spin $\tfrac12$ couple, with $u=j+M+\tfrac12$ and $v=j-M+\tfrac12$, to

$$|j+\tfrac12,M\rangle=\sqrt{\tfrac{u}{2j+1}}\,|j,M-\tfrac12\rangle\alpha+\sqrt{\tfrac{v}{2j+1}}\,|j,M+\tfrac12\rangle\beta,\tag{2a}$$

$$|j-\tfrac12,M\rangle=-\sqrt{\tfrac{v}{2j+1}}\,|j,M-\tfrac12\rangle\alpha+\sqrt{\tfrac{u}{2j+1}}\,|j,M+\tfrac12\rangle\beta.\tag{2b}$$

Determinants, with orbital 1 leftmost, are products of local states $|0\rangle,|\alpha\rangle,|\beta\rangle,|D\rangle$ (empty, singly, doubly occupied). The local operators obey

$$c^\dagger_\sigma|0\rangle=|\sigma\rangle,\qquad c^\dagger_\alpha|\beta\rangle=|D\rangle,\qquad c^\dagger_\beta|\alpha\rangle=-|D\rangle,\tag{3}$$

and, with $n_k$ the occupation of orbital $k$ and $P_k=(-1)^{n_k}$,

$$a^\dagger_{k\sigma}=P_1\cdots P_{k-1}\,c^\dagger_{k\sigma},\qquad a_{k\sigma}=P_1\cdots P_{k-1}\,c_{k\sigma}.\tag{4}$$

The first $k$ levels have spin $S_k$ and states

$$|d_{\le k};M\rangle=\sum_{m,\mu}\langle S_{k-1}m\tfrac12\mu|S_kM\rangle\,|d_{\le k-1};m\rangle|\mu\rangle\quad(d_k=1,2),\tag{5}$$

while $d_k=0,3$ appends $|0\rangle$ or $|D\rangle$. The phases fixed by (3) and (5) are called genealogical. A full CSF has electron number $N$, spin $S$ and projection $M$. For $p<q$, with primes marking the bra,

$$E_{pq}=\sum_\sigma T^{(q-1)}_\sigma c_{q\sigma},\qquad T^{(k)}_\sigma=c^\dagger_{p\sigma}P_pP_{p+1}\cdots P_k,\qquad T^{(k)}_\sigma=T^{(k-1)}_\sigma P_k,\tag{6}$$

$$\rho_k=\langle d'_{\le k};M'|\sum_{M\sigma}\langle S_kM\tfrac12\sigma|S'_kM'\rangle\,T^{(k)}_\sigma|d_{\le k};M\rangle.\tag{7}$$

In $|(j2)a,3;J\rangle$, $j$ couples with the spin $\tfrac12$ in slot 2 to $a$, then with that in slot 3 to $J$. With $\Pi$ exchanging the slot contents,

$$|(j3)c,2;J\rangle=\sum_aX^J_{ac}\,|(j2)a,3;J\rangle,\qquad X^J_{ac}=\langle(j2)a,3;J|\Pi|(j2)c,3;J\rangle.\tag{8}$$

Overlap rule: multiplet members overlap only for equal $J$ and $M$, independently of $M$. Transfer rule: if vectors respond to the spin operators as products of three abstract spins do, the linear map from products to vectors carries over multiplets and every linear relation between coupled states.

## Segment values, phases and a worked loop

A CSF $|d;M\rangle$ on $n$ orthonormal orbitals has steps $d_k=0,1,2,3$ (empty, spin coupled up, spin coupled down, doubly occupied) and running spins $b_k=2S_k$. Primes mark the bra and $\delta_k=b'_k-b_k$. For $p<q$, $E_{pq}=\sum_\sigma T^{(q-1)}_\sigma c_{q\sigma}$ with $T^{(k)}_\sigma=c^\dagger_{p\sigma}P_p\cdots P_k$ and $P_k=(-1)^{n_k}$, and the local operators obey $c^\dagger_\alpha|\beta\rangle=|D\rangle=-c^\dagger_\beta|\alpha\rangle$. The reduced element $\rho_k$ of (7) is the overlap of the bra on $k$ levels with the ket coupled to $T^{(k)}$, and $\delta_k=\pm1$ for $p\le k<q$. Outside the loop $d'_k=d_k$ with factor 1. For $j\otimes\tfrac12\otimes\tfrac12$ and $x=2j+1$, the exchange coefficients are $X=1$ for $J=j\pm1$, and for $J=j$, in the states $|\pm\rangle$ with intermediate spin $j\pm\tfrac12$, $X_{++}=-1/x$, $X_{--}=1/x$, $X_{+-}=X_{-+}=\sqrt{x^2-1}/x$. The overlaps with $|s\rangle=|jj\rangle(\alpha\beta-\beta\alpha)$ are $y_\pm=\pm\sqrt{(x\pm1)/x}$. At each level $b$ denotes the ket value $b_k$, $j=S_{k-1}$ is the ket spin below, a pair of digits means $d'_kd_k$, and

$$A(r,s)=\sqrt{\frac{b+r}{b+s}},\qquad C(r)=\frac{\sqrt{(b+r-1)(b+r+1)}}{b+r}.$$

Since $x=b_{k-1}+1$, the steps give $x=b$ for $d_k=1$, $x=b+2$ for $d_k=2$, and $x=b+1$ for $d_k=0,3$.

At the bottom level $p$ the bra and ket share the state $|jm\rangle$ of the lower levels, and $T^{(p)}_\sigma=c^\dagger_\sigma P$ adds one electron. If $d_p=0$, then $P=1$, $S_p=j$, and the coupled vector in (7) is $\sum\langle jm\tfrac12\sigma|S'_pM'\rangle|jm\rangle|\sigma\rangle$, which is the bra (5) itself. So $\rho_p=1$ for the pairs 10 ($\delta_p=+1$) and 20 ($\delta_p=-1$). If $d_p=1$ or 2, the bra has $d'_p=3$ and $S'_p=j$. The coupled vector joins $j$ first with the orbital spin $\mu$ and then with $\sigma$, so it is the image of $|+\rangle$ for $d_p=1$ and of $|-\rangle$ for $d_p=2$, with $\mu$ in slot 2 and $\sigma$ in slot 3, under $\mu\sigma\mapsto c^\dagger_\sigma P|\mu\rangle=-c^\dagger_\sigma|\mu\rangle$. This sends $\alpha\beta\mapsto-c^\dagger_\beta|\alpha\rangle=+|D\rangle$, $\beta\alpha\mapsto-|D\rangle$ and $\alpha\alpha\mapsto0$. The overlap with $|jj\rangle|D\rangle$ is the coefficient of $\alpha\beta$ minus that of $\beta\alpha$, namely $y_\pm$. For 31, $x=b$, $\rho_p=A(1,0)$ and $\delta_p=-1$. For 32, $x=b+2$, $\rho_p=-A(1,2)$ and $\delta_p=+1$. A doubly occupied ket orbital gives zero.

At a middle level, $T^{(k)}_\sigma=T^{(k-1)}_\sigma P_k$ conserves $n_k$. For 00 and 33 the local state is a spin-0 spectator with $P_k=+1$, so $\rho_k=\rho_{k-1}$ and $\delta_k=\delta_{k-1}$. For a singly occupied orbital $P_k=-1$. The vectors $T^{(k-1)}_\sigma|jm\rangle|\mu\rangle$ satisfy the condition of the transfer rule, with $\sigma$ now in slot 2 and $\mu$ in slot 3. The coupled vector in (7) joins $j$ with $\mu$ to $c=S_k$ and then with $\sigma$ to $J=S'_k$, so it is minus the image of $|(j3)c,2;J\rangle$, which (8) expands in images of $|(j2)a,3;J\rangle$. In such an image $j$ and $T^{(k-1)}$ are coupled to $a$ on the lower levels. Its overlap with the bra (5) vanishes for $a\ne S'_{k-1}$ by the overlap rule, and for $a=S'_{k-1}$ it is $\rho_{k-1}$ times a sum of squared coupling coefficients equal to 1. Hence

$$\rho_k=-X^{S'_k}_{S'_{k-1},S_k}\,\rho_{k-1}.\tag{11}$$

The sign of $a-j$ is $\delta_{k-1}$, the sign of $c-j$ is the ket step, and $2(J-j)$ is $\delta_{k-1}$ plus the bra step $\pm1$. For 11 with $\delta_{k-1}=+1$, $J=j+1$ and the factor is $-1$. For 11 with $\delta_{k-1}=-1$, $J=j$, the factor is $-X_{-+}$ at $x=b$, which is $-C(0)$. For 22 with $\delta_{k-1}=-1$, $J=j-1$ and the factor is $-1$. For 22 with $\delta_{k-1}=+1$ it is $-X_{+-}$ at $x=b+2$, which is $-C(2)$. For 21, $\delta_k=\delta_{k-1}-2$, so $\delta$ must go from $+1$ to $-1$, and the factor is $-X_{++}=1/b$. For 12, $\delta$ goes from $-1$ to $+1$ and the factor is $-X_{--}=-1/(b+2)$.

At the top level $q$ the value $e=\langle d'_{\le q};M|\sum_\sigma T_\sigma c_{q\sigma}|d_{\le q};M\rangle$ has $S'_q=S_q$, with $T=T^{(q-1)}$. If $d_q=1$ or 2, then $\sum_\sigma T_\sigma c_\sigma|\mu\rangle=T_\mu|0\rangle$, and (5) becomes $\sum\langle jm\tfrac12\mu|S_qM\rangle T_\mu|jm\rangle|0\rangle$. The bra has $d'_q=0$ and $S'_{q-1}=S_q$, so this is the coupled vector of (7) and $e=\rho_{q-1}$. The pair 01 requires $\delta_{q-1}=+1$ and 02 requires $\delta_{q-1}=-1$. If $d_q=3$, then $S_q=j$, and at $M=j$

$$\sum_\sigma T_\sigma c_\sigma|jj\rangle|D\rangle=T_\alpha|jj\rangle|\beta\rangle-T_\beta|jj\rangle|\alpha\rangle ,$$

the image of $|s\rangle=y_+|+\rangle+y_-|-\rangle$ with $T$ in slot 2. As in the middle step the bra selects $a=S'_{q-1}$ and supplies $\rho_{q-1}$. A bra with $S'_{q-1}=j+\tfrac12$ steps down to $j$, so 23 has $\delta_{q-1}=+1$ and factor $y_+=A(2,1)$ at $x=b+1$, and 13 has $\delta_{q-1}=-1$ and factor $y_-=-A(0,1)$.

Starting from $\rho_p$, multiplying by one factor per middle level and closing at the top gives, for $p<q$ and every $M$,

$$\langle d'|E_{pq}|d\rangle=\prod_{k=p}^{q}W_k\tag{12}$$

if $d'_k=d_k$ outside the loop, and zero otherwise. With $\pm$ the sign of $\delta_{k-1}$, the segment values in genealogical phases are

$$\text{bottom:}\quad W_{10}=W_{20}=1,\quad W_{31}=A(1,0),\quad W_{32}=-A(1,2);$$

$$\text{middle:}\quad W_{00}=W_{33}=1,\quad W^+_{11}=W^-_{22}=-1,\quad W^-_{11}=-C(0),$$

$$W^+_{22}=-C(2),\quad W^+_{21}=\frac1b,\quad W^-_{12}=-\frac1{b+2};$$

$$\text{top:}\quad W^+_{01}=W^-_{02}=1,\quad W^+_{23}=A(2,1),\quad W^-_{13}=-A(0,1);\tag{13}$$

all other entries vanish. No entry contains $n$, $N$, $S$, $M$, the level number or any step at another level. A segment depends on the local steps, on $b$ and on $\delta_{k-1}$, the side on which the bra spin lies, as the two different entries for 11 and for 22 show. The matrix elements are real and $E_{qp}=E_{pq}^\dagger$, so $\langle d'|E_{qp}|d\rangle=\langle d|E_{pq}|d'\rangle$. This uses (13) with the digits exchanged, $\delta\to-\delta$ and $b\to b+\delta_k$, which is again local. The diagonal operator $E_{pp}=n_p$ is sharp in every CSF. A coefficient costs $q-p+1$ table entries, whatever the number of determinants in the two CSFs.

Two electrons in two orbitals check the table by hand. The singlet ket $d=(1,2)$ is, by (2b) with $j=\tfrac12$ and $M=0$, $(a^\dagger_{1\alpha}a^\dagger_{2\beta}-a^\dagger_{1\beta}a^\dagger_{2\alpha})|\text{vac}\rangle/\sqrt2$. The operator $E_{12}$ replaces $a^\dagger_{2\sigma}$ by $a^\dagger_{1\sigma}$, and both terms give $+a^\dagger_{1\alpha}a^\dagger_{1\beta}$, so the element with the bra $(3,0)$ is $\sqrt2$. The table gives $W_{31}W^-_{02}=\sqrt{2/1}\cdot1$ at $b=1$. For the triplet ket $(1,1)$ the bottom 31 leaves $\delta=-1$ while the top 01 needs $\delta=+1$, so the element vanishes: two parallel spins cannot share an orbital. The entries $W^-_{11}$ and $W^-_{13}$ vanish where the bra would need a negative spin below the level, since $C(0)=0$ at $b=1$ and $A(0,1)=0$ at $b=0$. Orthogonality of $X$ appears as $C(0)^2+1/b^2=1$ and $C(2)^2+1/(b+2)^2=1$. For large $b$ every $A$ and $C$ tends to 1 while $W_{21}$ and $W_{12}$ fall as $1/b$. In that limit the transferred electron keeps its alignment, parallel or antiparallel to the large spin below, as it passes a level, and exchange of alignment with an open shell is suppressed.

The individual $W_k$ are not unique. Multiply each CSF by a sign $\epsilon(d)=\prod_kf(d_k,b_k)$ and each $\rho_k$ by a sign $g(b_k,\delta_k)$. Outside the loop bra and ket contribute $f^2=1$. Inside, each level takes $f(d'_k,b'_k)f(d_k,b_k)$. Each $g(b_k,\delta_k)$ with $p\le k<q$ is attached to both segments $k$ and $k+1$ and cancels in the product. The new segments then multiply to $\epsilon(d')\epsilon(d)\langle d'|E_{pq}|d\rangle$ and remain local. Choose

$$f(d,b)=\begin{cases}(-1)^b&d=2,3\\1&d=0,1\end{cases}\qquad g(b,+)=1,\qquad g(b,-)=(-1)^{b+1}.$$

At the bottom the multiplier is $ff\,g(b,\delta_p)$. It is 1 for 10. For 20 and 31 it is $(-1)^{b-1}(-1)^{b+1}=1$. For 32 it is $(-1)^{b+1}(-1)^b=-1$. In the middle the multiplier is $ff\,g(b,\delta_k)\,g(b_{k-1},\delta_{k-1})$. For 00 it is $g^2=1$, and for 33 it is $(-1)^{b\pm1}(-1)^bg^2=-1$. For $11^+$ it is 1, and for $11^-$ it is $(-1)^{b+1}(-1)^{b}=-1$. For 22 one has $ff=-1$, and the $g$ product is 1 for $+$ and $(-1)^{b+1}(-1)^{b+2}=-1$ for $-$, giving $-1$ and $+1$. For 21 it is $f(2,b-1)g(b,-)=1$, and for 12 it is $f(2,b)g(b+1,-)=(-1)^b(-1)^{b+2}=1$. At the top the multiplier is $ff\,g(b_{q-1},\delta_{q-1})$. It is 1 for 01, $(-1)^b(-1)^{b+2}=1$ for 02, $(-1)^{2b}=1$ for 23, and $(-1)^b(-1)^{b+1}=-1$ for 13. The entries that change are

$$W_{32}=A(1,2),\quad W^-_{13}=A(0,1),\quad W_{33}=-1,\quad W^-_{11}=C(0),\quad W^+_{22}=C(2).\tag{14}$$

All bottom and top entries are now non-negative. An element of $E_{k,k+1}$ is a bottom times a top, so these generators have non-negative matrices, which is the Gelfand–Tsetlin phase convention. The basis has the matching structure: by (12), generators with indices up to $k$ leave the steps above $k$ untouched, so the CSFs are adapted to the chain $U(n)\supset U(n-1)\supset\cdots\supset U(1)$. The signs of longer loops are then fixed, since the commutation relation gives $E_{pq}=[E_{p,p+1},E_{p+1,q}]$ for $q>p+1$.

Each assumption enters at a definite place. Orthonormal orbitals give the anticommutators behind (4) and the orthonormal local states, and without them the levels outside the loop in general no longer contribute a factor 1 when bra and ket are built from the same orbitals. Common spatial orbitals for both spins make the spin a sum of local spins and $T$ a spin $\tfrac12$. The spin sum makes $E_{pq}$ commute with $\mathbf S$. For a spin-dependent operator, such as spin–orbit coupling, the loop passes a nonzero spin rank to the levels above $q$, and the argument that these give 1 does not apply. The order of spin coupling must be the order of the operator string used in (4), or the parity string of (6) covers other orbitals than the recoupled ones. Finally, $E_{pq}E_{rs}$ in (1) equals the product of the two matrices when the intermediate sum runs over all CSFs of the given $N,S,M$. In a selected set of CSFs the intermediate states outside the set must still be summed.

A loop whose middle levels contain both $C$ entries and a change of sign of $\delta$ occurs for $n=6$, $N=6$, $S=1$ in $\langle131120|E_{26}|111221\rangle$. The bra has $b'_k=1,1,2,3,2,2$ and the ket $b_k=1,2,3,2,1,2$, and level 1 is common. Level 2 is the bottom 31 at $b=2$, $W=\sqrt{3/2}=1.224745$, leaving $\delta=-1$. Level 3 is $11^-$ at $b=3$, $W=-\sqrt{2\cdot4}/3=-0.942809$. Level 4 is $12^-$ at $b=2$, $W=-1/4$, and $\delta$ turns to $+1$. Level 5 is $22^+$ at $b=1$, $W=-\sqrt{2\cdot4}/3=-0.942809$. Level 6 is the top $01^+$ with $W=1$. The product is

$$\sqrt{\tfrac32}\cdot\tfrac89\cdot\big(-\tfrac14\big)=-0.272166 .$$

In Gelfand–Tsetlin phases levels 3 and 5 become $+0.942809$ and the product is unchanged. This agrees with the signs of the states: the bra has $d=3$ at $b'=1$ and $d=2$ at $b'=2$, the ket has $d=2$ at $b=2$ and at $b=1$, so both have $\epsilon=-1$.

The determinant expansion at $M=1$ gives the same number by a separate route. Write a determinant by its local states, a for $\alpha$, b for $\beta$, 2 for $D$. In the bra, orbitals 1, 3 and 4 couple up to spin $\tfrac32$ and orbital 5 couples down. Equation (2b) with $j=\tfrac32$, $u=3$, $v=1$ gives $-\tfrac12|\tfrac32,\tfrac12\rangle\alpha+\tfrac{\sqrt3}2|\tfrac32,\tfrac32\rangle\beta$. The state $|\tfrac32,\tfrac12\rangle$ is $S_-\alpha\alpha\alpha/\sqrt3$, three terms of weight $1/\sqrt3$. The four determinants b2aaa0, a2baa0, a2aba0 and a2aab0 thus have coefficients $-1/(2\sqrt3)=-0.288675$ three times and $+0.866025$. In the ket the last step couples spin $\tfrac12$ up to $S=M=1$, so orbital 6 holds $\alpha$, and the other five hold three $\alpha$ and two $\beta$, which makes 10 determinants. Only $a^\dagger_{2\alpha}a_{6\alpha}$ acts, on determinants with $\beta$ in orbital 2. The annihilator passes five creators and the creator passes one, so the sign is $(-1)^6=+1$, and the result is in standard order. The amplitude of a2aab0 in $E_{26}|\text{ket}\rangle$ is then the ket coefficient of abaaba, a product of one coefficient from (2) per level:

$$1\cdot\sqrt{\tfrac12}\cdot\sqrt{\tfrac23}\cdot\big(-\sqrt{\tfrac14}\big)\cdot\sqrt{\tfrac23}\cdot1=-0.235702 .$$

For b2aaa0 the source is bbaaaa, with $1\cdot1\cdot\sqrt{1/3}\cdot(-\sqrt{2/4})\cdot(-\sqrt{1/3})\cdot1=+0.235702$. The sources of a2baa0 and a2aba0 give $+0.235702$ and $-0.235702$ in the same way. Multiplying by the bra coefficients,

$$-0.068041-0.068041+0.068041-0.204124,$$

which is $-0.272166$ up to rounding of the terms in the last digit, and equals the segment product.

The numerical check printed after the text extends this comparison. For all 28 pairs $(N,S)$ on six orbitals, with 14776 nonzero elements for $p<q$, the determinant matrices of $E_{pq}$ acting on the expanded CSFs agree with (12) and (13) to an absolute deviation of $3.3\times10^{-16}$, at $M=S$ and at the lowest $M\ge0$. The recursion for $\rho_k$ is tested separately on 28800 elements with four orbitals. The rephased table (14) agrees with the closed Gelfand–Tsetlin formula for $E_{k,k+1}$, which is not derived here and serves as an outside comparison. Dropping the fermion sign in (11) produces an absolute deviation of 2.45 for $N=6$, $S=1$, and in the loop above, with three singly occupied middle levels, it would reverse the sign.

The same matrices give a molecular Hamiltonian through (1). Take a linear chain of six hydrogen atoms with spacing 150 pm in the STO-3G basis, one function per atom, orthonormalized by the Löwdin procedure, which multiplies the atomic functions by the inverse square root of their overlap matrix. Orbitals are numbered along the chain. The two CSFs above differ by one electron moved from orbital 6 to orbital 2, so $E_{26}$ is the one generator connecting them. With $h_{26}=2.542\times10^{-3}$ aJ the one-electron part of their Hamiltonian element is $2.542\times10^{-3}\times(-0.272166)=-6.919\times10^{-4}$ aJ, to which the two-electron terms add. The complete CSF spaces have dimensions 175, 189, 35 and 1 for $S=0,1,2,3$. Every multiplet of integer spin has one member with $M=0$, so these add to the 400 determinants with $M=0$, and the four spectra together must reproduce the determinant spectrum. With the coupling coefficients in $H$ taken from the segment values and, for $E_{pp}$, the occupations, all 400 eigenvalues agree with those of a determinant full configuration interaction to $6.2\times10^{-14}$ aJ in absolute terms. Including the nuclear repulsion of 13.381 aJ, the lowest energies are $-13.060$, $-12.831$, $-12.159$ and $-11.218$ aJ for $S=0,1,2,3$, rising with $S$ at this geometry. The singlet–triplet gap is $-12.831-(-13.060)=0.229$ aJ, or 1.43 eV. This value belongs to the model: it is the complete solution within six orbitals, and it leaves out everything beyond the minimal basis, nuclear motion and relativistic terms.

## Table of computed values

```
recoupling closed form vs CG sums and 6j, max error: 4.4e-16
reduced elements compared (n=4): 28800, max error: 3.3e-16
irreps tested (n=6): 28, nonzero elements with p<q: 14776
max |E_det C - C E_seg|: 3.3e-16
orthonormality and S_k^2, max error: 8.9e-16
rephased table error: 0.0e+00, Gelfand-Tsetlin formula error: 2.2e-16
nested commutator error (N=6,S=1): 4.4e-16
control without fermion sign, max error: 2.4495
loop <131120|E_26|111221>, N=6, S=1, M=1 (dimensionless)
bra b_k: [1, 1, 2, 3, 2, 2]  ket b_k: [1, 2, 3, 2, 1, 2]
level 2: d'd=31 b=2 delta_below=+0 W_gen=+1.224745 W_GT=+1.224745
level 3: d'd=11 b=3 delta_below=-1 W_gen=-0.942809 W_GT=+0.942809
level 4: d'd=12 b=2 delta_below=-1 W_gen=-0.250000 W_GT=-0.250000
level 5: d'd=22 b=1 delta_below=+1 W_gen=-0.942809 W_GT=+0.942809
level 6: d'd=01 b=2 delta_below=+1 W_gen=+1.000000 W_GT=+1.000000
product gen: -0.272166, product GT: -0.272166
phases eps(bra)=-1, eps(ket)=-1
determinants with nonzero weight: bra 4, ket 10
det b2aaa0: bra coeff -0.288675, <det|E_26|ket> +0.235702, product -0.068041
det a2baa0: bra coeff -0.288675, <det|E_26|ket> +0.235702, product -0.068041
det a2aba0: bra coeff -0.288675, <det|E_26|ket> -0.235702, product +0.068041
det a2aab0: bra coeff +0.866025, <det|E_26|ket> -0.235702, product -0.204124
determinant sum: -0.272166
H6 spacing: 150.0 pm, nuclear repulsion: 13.381050 aJ
h_26: +2.542050e-03 aJ, h_26 x loop value: -6.918583e-04 aJ
S=0: CSFs 175, lowest energy -13.059901 aJ
S=1: CSFs 189, lowest energy -12.830703 aJ
S=2: CSFs 35, lowest energy -12.159383 aJ
S=3: CSFs 1, lowest energy -11.217872 aJ
determinants M=0: 400, lowest energy -13.059901 aJ
max eigenvalue difference CSF vs determinant: 6.2e-14 aJ
singlet-triplet gap: 0.229198 aJ = 1.43054 eV
```
